# The relativistic virial theorem

## 1. Hamiltonian and premises

SI units are used, $m$ is the electron mass and $k_e=e^2/4\pi\varepsilon_0$. The Dirac matrices are taken in the standard representation,

$$\boldsymbol\alpha=\begin{pmatrix}0&\boldsymbol\sigma\\ \boldsymbol\sigma&0\end{pmatrix},\qquad \beta=\begin{pmatrix}1&0\\0&-1\end{pmatrix},$$

so the upper two components of a spinor are the large ones and the lower two the small ones. For $N$ electrons and fixed nuclei,

$$H=T+M+V,\qquad T=\sum_i c\,\boldsymbol\alpha_i\cdot\mathbf p_i,\qquad M=mc^2\sum_i\beta_i,$$

$$V=\sum_{i,A}v_A(\mathbf r_i)+\sum_{i<j}g_{ij}+V_{nn}.$$

Nucleus $A$ has charge $Z_Ae$, position $\mathbf R_A$ and radius $a_A$. Its charge distribution, normalised to one, is $\rho_A(r)=a_A^{-3}f_A(r/a_A)$, with a fixed, spherical, non-negative shape $f_A$. Then

$$v_A(\mathbf r)=-Z_Ak_e\int\frac{f_A(u)\,d^3u}{|\mathbf r-\mathbf R_A-a_A\mathbf u|},$$

$$V_{nn}=\sum_{A<B}Z_AZ_Bk_e\iint\frac{f_A(u)f_B(u')\,d^3u\,d^3u'}{|\mathbf R_A+a_A\mathbf u-\mathbf R_B-a_B\mathbf u'|}.$$

A point nucleus is the case $a_A=0$. The pair interaction $g_{ij}$ is the Coulomb term $k_e/r_{ij}$, alone or with one of the terms

$$g^{\rm Gaunt}_{ij}=-\frac{k_e}{r_{ij}}\,\boldsymbol\alpha_i\cdot\boldsymbol\alpha_j,$$

$$g^{\rm Breit}_{ij}=-\frac{k_e}{2r_{ij}}\left[\boldsymbol\alpha_i\cdot\boldsymbol\alpha_j+(\boldsymbol\alpha_i\cdot\mathbf n_{ij})(\boldsymbol\alpha_j\cdot\mathbf n_{ij})\right].$$

Here $\mathbf n_{ij}=(\mathbf r_i-\mathbf r_j)/r_{ij}$, and the Breit term is the static (frequency-independent) one.

Write $r$ for the set of electron coordinates in the argument of $V$ or of a many-electron function. Write $q=\{q_k\}$ for all lengths that enter $V$ as parameters: the components of the $\mathbf R_A$ and the radii $a_A$.

**Premise 1 (state).** $\Psi$ is antisymmetric and normalised, and $\langle T\rangle$ and $\langle V\rangle$ are finite.

**Premise 2 (stationarity).** The functional $\mathcal E[\Phi]=\langle\Phi|H|\Phi\rangle/\langle\Phi|\Phi\rangle$ is stationary at $\Psi$ within a set $\mathcal S$ of functions. This set does not depend on $q$ and is mapped into itself by a uniform dilation of all electron coordinates. The energy is $E=\mathcal E[\Psi]$.

**Premise 3 (smoothness).** $\Psi$ is differentiable with respect to the dilation and to $q$, and these derivatives may be taken under the integrals.

The existence of such a state is assumed. It need not be a minimum of $\mathcal E$. Two kinds of state satisfy Premise 2:

- A normalisable eigenfunction of $H$, because $\delta\mathcal E=2\,\mathrm{Re}\langle\delta\Psi|(H-E)\Psi\rangle=0$ for every admissible variation.
- A Dirac–Hartree–Fock state with freely varied orbitals. Here $\mathcal S$ is the set of Slater determinants, and a dilated determinant is the determinant of the dilated orbitals.

## 2. Homogeneity of the potential

Multiply every length by $s>0$. Each denominator in $V$ is a distance and gains a factor $s$. The unit vectors $\mathbf n_{ij}$ and the matrices $\boldsymbol\alpha_i$ do not change. Hence

$$V(sr;sq)=s^{-1}V(r;q).\tag{1}$$

Thus $V$ is homogeneous of degree $-1$ in the electron coordinates and the parameters together. For a single point nucleus at the origin all $q_k$ vanish, and $V$ is homogeneous in the electron coordinates alone.

## 3. Scaling the state

Define

$$\Psi_s(r)=s^{3N/2}\,\Psi(sr),$$

with all spinor components scaled alike. In each integral substitute $r'=sr$. The Jacobian $s^{-3N}$ cancels the squared prefactor, so $\Psi_s$ is normalised. Below, brackets without a subscript refer to $\Psi$.

- The mass term contains no coordinate, so $\langle M\rangle_s=\langle M\rangle$.
- The kinetic term is linear in the gradients, and $\nabla_i=s\nabla_i'$, so $\langle T\rangle_s=s\langle T\rangle$.
- The potential becomes $V(r'/s;q)$. By (1) this equals $sV(r';sq)$, so $\langle V\rangle_s=s\langle V(r;sq)\rangle$.

Adding the three terms,

$$\mathcal E[\Psi_s]=s\langle T\rangle+\langle M\rangle+s\langle V(r;sq)\rangle.$$

By Premise 2 the curve $\Psi_s$ lies in $\mathcal S$, and the derivative of $\mathcal E[\Psi_s]$ vanishes at $s=1$. The product and chain rules give

$$\langle T\rangle+\langle V\rangle+\sum_kq_k\left\langle\frac{\partial V}{\partial q_k}\right\rangle=0.\tag{2}$$

## 4. The general theorem

The energy $E(q)$ depends on $q_k$ through the state and through the operator. The change of the state is a variation within $\mathcal S$, so it contributes nothing in first order. The operators $T$ and $M$ do not contain $q$. This leaves the Hellmann–Feynman relation

$$\frac{\partial E}{\partial q_k}=\left\langle\frac{\partial V}{\partial q_k}\right\rangle.\tag{3}$$

Insert (3) into (2):

$$\boxed{\;\Big\langle\sum_ic\,\boldsymbol\alpha_i\cdot\mathbf p_i\Big\rangle+\langle V\rangle=-\sum_kq_k\frac{\partial E}{\partial q_k}\;}\tag{4}$$

This is the relativistic virial theorem. It holds under Premises 1–3 for each of the three pair interactions.

Since $E=\langle T\rangle+\langle M\rangle+\langle V\rangle$, an equivalent form is

$$E=mc^2\Big\langle\sum_i\beta_i\Big\rangle-\sum_kq_k\frac{\partial E}{\partial q_k}.\tag{5}$$

Now remove the rest mass by setting $W=E-Nmc^2$. The matrix $(1-\beta_i)/2$ projects onto the small components of electron $i$. Define the small-component norm

$$N_S=\Big\langle\sum_i\frac{1-\beta_i}{2}\Big\rangle,\qquad 0\le N_S\le N.$$

It is the integral of the small-component density when the total density integrates to $N$. For a determinant of orthonormal spinors with small components $\chi_j$, it equals $\sum_j\langle\chi_j|\chi_j\rangle$. With $\langle\sum_i\beta_i\rangle=N-2N_S$, equation (5) becomes

$$W=-2mc^2N_S-\sum_kq_k\frac{\partial W}{\partial q_k}.\tag{6}$$

## 5. Atom with a point nucleus

Put the nucleus at the origin. The sums over $k$ vanish, and (4)–(6) reduce to

$$\langle T\rangle=-\langle V\rangle,\qquad E=mc^2\Big\langle\sum_i\beta_i\Big\rangle,\qquad W=-2mc^2N_S.\tag{7}$$

For $\langle V\rangle\ne0$ the virial ratio $\langle T\rangle/\langle V\rangle$ is $-1$. The bounds on $N_S$ give $-2Nmc^2\le W\le0$ for every such state.

**Nonrelativistic limit.** Take one electron in a potential $v$, with large component $\varphi$ and small component $\chi$. The lower row of the Dirac equation is

$$(2mc^2+W-v)\,\chi=c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi.$$

To leading order in $1/c$ at fixed $W-v$, this gives $\chi=\boldsymbol\sigma\cdot\mathbf p\,\varphi/2mc$. Use $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$ and write $T_{\rm nr}=\langle\varphi|p^2|\varphi\rangle/2m$. Then

$$\langle T\rangle=2c\,\mathrm{Re}\langle\varphi|\boldsymbol\sigma\cdot\mathbf p\,\chi\rangle\to2T_{\rm nr},\qquad 2mc^2N_S\to T_{\rm nr}.$$

So (7) goes over into $2T_{\rm nr}=-\langle V\rangle$ and $W=-T_{\rm nr}$.

## 6. Diatomic molecule

Put one point nucleus at the origin and the other on the $z$ axis at distance $R$. The single nonzero parameter is $R$, and (4) reads

$$\Big\langle\sum_ic\,\boldsymbol\alpha_i\cdot\mathbf p_i\Big\rangle+\langle V\rangle=-R\frac{dE}{dR}.\tag{8}$$

Here both $V$ and $E$ include $V_{nn}=Z_AZ_Bk_e/R$. Because $V_{nn}=-R\,dV_{nn}/dR$, equation (8) also holds when the nuclear repulsion is left out of both. For finite nuclei, (4) adds $-a_A\,\partial E/\partial a_A-a_B\,\partial E/\partial a_B$ to the right side.

For point nuclei, (6) can be written as

$$\frac{d(RW)}{dR}=-2mc^2N_S(R).$$

At an equilibrium distance $R_e$ the slope $dE/dR$ vanishes, and all three relations (7) hold again. If the separated atoms also satisfy the premises, the dissociation energy is

$$D_e=W_A+W_B-W(R_e)=2mc^2\left[N_S(R_e)-N_S^A-N_S^B\right].$$

A molecule with $D_e>0$ therefore has a larger small-component norm than its separated atoms.

## 7. Atom with a finite nucleus

Put one nucleus of radius $a$ at the origin. Equations (4) and (6) become

$$\langle T\rangle+\langle V\rangle=W+2mc^2N_S=-a\frac{dE}{da}.\tag{9}$$

To find the sign, write the potential of the spherical charge by Gauss's law, with $r$ now the radial distance:

$$v(r)=-Zk_e\left[\frac1r\int_0^r4\pi r'^2\rho\,dr'+\int_r^\infty4\pi r'\rho\,dr'\right].$$

Euler's theorem for the homogeneity (1) gives $r\,\partial_rv+a\,\partial_av=-v$, that is, $a\,\partial_av=-\partial_r(rv)$. In the derivative of $rv$, the two terms from the limits of integration cancel, which leaves

$$a\frac{\partial v}{\partial a}=Zk_e\int_r^\infty4\pi r'\rho(r')\,dr'\ \ge0.\tag{10}$$

This function vanishes outside the nuclear charge. By (3), $a\,dE/da$ is its integral over the electron density and is non-negative. For $\langle V\rangle<0$, division of (9) by $\langle V\rangle$ gives

$$\frac{\langle T\rangle}{\langle V\rangle}=-1+\delta,\qquad \delta=\frac{a\,dE/da}{|\langle V\rangle|}\ \ge0.\tag{11}$$

Electron density inside the nucleus thus moves the ratio upward from $-1$.

## 8. Illustration: lead with a finite nucleus

**Model.** Take a lead atom, $Z$ = 82, stripped to a single $1s$ electron (Pb$^{81+}$). The nucleus is modelled as a thin charged spherical shell with an assumed radius $a$ = 5.5 fm.

In the following formulas energies are in units of $mc^2$ and lengths in units of $\hbar/mc$, so that $a$ = 0.0142. Define $\zeta=Zk_e/\hbar c$ = 0.59838 and $\gamma=\sqrt{1-\zeta^2}$ = 0.80121. The potential is $v=-\zeta/a$ inside the shell and $v=-\zeta/r$ outside. Equation (10) gives $a\,\partial_av=\zeta/a$ inside and zero outside, so

$$a\frac{dE}{da}=\frac{\zeta w}{a},\tag{12}$$

where $w$ is the probability of finding the electron inside the shell.

**Radial equations.** Write the large and small components as $(P/r)\,\Omega$ and $-i(Q/r)\,\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega$, where $\Omega$ is a normalised $s_{1/2}$ spin-angular function and $\int_0^\infty(P^2+Q^2)\,dr=1$. The Dirac equation becomes

$$P'-\frac Pr=(E+1-v)Q,\qquad Q'+\frac Qr=-(E-1-v)P.\tag{13}$$

The potential energy is $\langle V\rangle=\int v(P^2+Q^2)\,dr$, and $N_S=\int Q^2dr$. For the kinetic term, integrate by parts, with $PQ$ vanishing at both ends, and use the first of equations (13):

$$\langle T\rangle=\int\left[Q\Big(P'-\frac Pr\Big)-P\Big(Q'+\frac Qr\Big)\right]dr=2\int(E+1-v)\,Q^2\,dr.\tag{14}$$

**Point nucleus.** For $a=0$, equations (13) are solved by

$$P\propto r^\gamma e^{-\zeta r},\qquad Q=-\frac{1-\gamma}{\zeta}P,\qquad E=\gamma.$$

Then $N_S=(1-\gamma)/2$ and $\langle1/r\rangle=\zeta/\gamma$, so $\langle V\rangle=-\zeta^2/\gamma$. Equation (14) gives

$$\langle T\rangle=(1-\gamma)\left(1+\gamma+\frac{\zeta^2}{\gamma}\right)=\frac{\zeta^2}{\gamma}.$$

Also $W=\gamma-1=-2N_S$, in agreement with (7).

**Inside the shell.** For constant $v$, eliminating $Q$ gives $P''=-K^2P$ with $K^2=(E+\zeta/a)^2-1$. Up to a common factor, the regular solution is

$$P=\sin Kr,\qquad Q=\frac{K\cos Kr-r^{-1}\sin Kr}{E+1+\zeta/a}.$$

**Outside the shell.** Set $\lambda=\sqrt{1-E^2}$, $x=2\lambda r$ and $\nu=\gamma-\zeta E/\lambda$. Up to another common factor, write

$$P=\sqrt{1+E}\;x^\gamma e^{-x/2}(F+G),\qquad Q=-\sqrt{1-E}\;x^\gamma e^{-x/2}(F-G).$$

Insert these into (13), divide out the prefactors, and form the sum and difference:

$$x\frac{dF}{dx}+\nu F=\Big(1+\frac\zeta\lambda\Big)G,\qquad x\frac{dG}{dx}+(2\gamma-\nu-x)G=\Big(1-\frac\zeta\lambda\Big)F.$$

Eliminate $G$, using $\nu(2\gamma-\nu)=1-\zeta^2/\lambda^2$. The result is Kummer's equation,

$$x\frac{d^2F}{dx^2}+(b-x)\frac{dF}{dx}-\nu F=0,\qquad b=2\gamma+1.$$

Normalisability selects Tricomi's function $U$, the solution without exponential growth. The identity $x\,dU/dx+\nu U=\nu(\nu-b+1)\,U(\nu+1,b,x)$ for $U=U(\nu,b,x)$ then gives

$$F=U(\nu,b,x),\qquad G=\Big(\frac\zeta\lambda-1\Big)U(\nu+1,b,x).$$

**Matching.** Both $P$ and $Q$ are continuous at $r=a$, so

$$\frac{Ka\cot Ka-1}{a(E+1)+\zeta}=-\sqrt{\frac{1-E}{1+E}}\;\frac{F-G}{F+G}\bigg|_{x=2\lambda a}.\tag{15}$$

The $1s$ level is the root of (15) next to $\gamma$. It lies 67.56 eV above the point-nucleus level. Integration over the matched and normalised solution gives the last column of the table.

| Quantity | Point nucleus | Shell nucleus |
|---|---|---|
| $\langle T\rangle$ (eV) | 228366.2 | 227714.9 |
| $\langle V\rangle$ (eV) | -228366.2 | -227822.0 |
| $W$ (eV) | -101581.3 | -101513.8 |
| $N_S$ | 0.099395 | 0.099224 |
| $-2mc^2N_S$ (eV) | -101581.3 | -101406.8 |

**Deviation from $-1$.** For the shell nucleus the integrals give $\langle T\rangle+\langle V\rangle$ = -107.0 eV and $W+2mc^2N_S$ = -107.0 eV. The probability inside the shell is $w$ = 4.99 × 10⁻⁶, so (12) gives $a\,dE/da$ = 107.0 eV. A central difference of the root of (15), with a relative step of 0.001 in $a$, gives 107.0 eV. These values satisfy (9).

By (11), the virial ratio of this model of lead is $\langle T\rangle/\langle V\rangle$ = -0.999530, which deviates from $-1$ by $\delta$ = 4.70 × 10⁻⁴.